# Splitting of the Lowest GaAs Valence Pair at X

**What symmetry allows**

Zinc-blende GaAs differs from a diamond-type crystal in having two unlike atoms. In a local pseudopotential the difference is carried by antisymmetric form factors $V^A$, and the average atom by symmetric ones, $V^S$. Put the origin midway between a cation at $-\boldsymbol\tau$ and an anion at $+\boldsymbol\tau$, with $\boldsymbol\tau=a(1,1,1)/8$. Then

$$V(\mathbf G)=V^S\cos(\mathbf G\cdot\boldsymbol\tau)+iV^A\sin(\mathbf G\cdot\boldsymbol\tau),$$

where $V^S+V^A$ belongs to the cation and $V^S-V^A$ to the anion. Wave vectors are in units of $2\pi/a$, matrix elements are $H(\mathbf K,\mathbf K')=V(\mathbf K-\mathbf K')$ for $\mathbf K\neq\mathbf K'$, and $V(0)=0$. Spin is omitted.

At $X=(1,0,0)$ the waves of lowest kinetic energy are $|+\rangle=(1,0,0)$ and $|-\rangle=(-1,0,0)$. Form

$$u_\sigma=\frac{|+\rangle-i\sigma|-\rangle}{\sqrt2},\qquad \sigma=\pm1 .$$

With $\xi=x-a/8$ measured from an anion plane, $u_-\propto\cos(2\pi\xi/a)$ and $u_+\propto\sin(2\pi\xi/a)$. A quarter turn about the $x$ axis through an anion, combined with $\xi\to-\xi$, is a symmetry of the crystal. It leaves $u_-$ unchanged and reverses $u_+$, so the Hamiltonian cannot mix the two. Let $E_\sigma$ be the lowest level in the symmetry class of $u_\sigma$, and $\Delta=E_+-E_-$.

Inversion about the origin exchanges $|+\rangle$ and $|-\rangle$, and therefore $u_+$ and $u_-$ up to a phase. It also exchanges the atoms, which reverses every $V^A$. Hence $\Delta$ is an odd function of the set of antisymmetric form factors, and it vanishes when the atoms are alike.

Write $W=V_4^A$, $S=V_3^S$, $A=V_3^A$, where the subscript is $|\mathbf G|^2$, and $T=\hbar^2(2\pi/a)^2/2m$. The direct link between the two waves is $\mathbf G=(2,0,0)$. The paths through the next waves, $(0,\pm1,\pm1)$, use two steps with $|\mathbf G|^2=3$. Their contribution is a product of two form factors divided by an energy of order $T$, and oddness admits $SA$ but neither $S^2$ nor $A^2$:

$$\Delta\simeq c_1W+c_2\,\frac{SA}{T}.$$

What remains is to find two pure numbers.

**Back-of-envelope estimate**

For $\mathbf G=(2,0,0)$ the phase is $\mathbf G\cdot\boldsymbol\tau=\pi/2$. The cosine vanishes and $H(+,-)=iW$. Acting on $u_\sigma$, the first component gains $iW(-i\sigma)=\sigma W$ times itself, so the energies are $T+\sigma W$ and $c_1=2$.

Take rough typical GaAs values, rounded for this example: $a=0.565$ nm, $S=-3.1$ eV, $A=1.0$ eV, $W=0.7$ eV, $V_8^S=0.1$ eV, $V_{11}^S=0.8$ eV and $V_{11}^A=0.1$ eV. First order gives

$$\Delta_1=2(0.7)=1.4\ \text{eV}.$$

For the paths, let $\mathbf q=(0,s,t)$ with $s,t=\pm1$. The step between $+$ and $\mathbf q$ has phase $\pi(1-s-t)/4$, and that between $\mathbf q$ and $-$ has phase $\pi(1+s+t)/4$. The elements are as follows.

| $(s,t)$ | $V(+,\mathbf q)$ | $V(\mathbf q,-)$ |
|---|---|---|
| $(1,1)$ | $(S-iA)/\sqrt2$ | $(-S+iA)/\sqrt2$ |
| $(1,-1)$ and $(-1,1)$ | $(S+iA)/\sqrt2$ | $(S+iA)/\sqrt2$ |
| $(-1,-1)$ | $(-S+iA)/\sqrt2$ | $(S-iA)/\sqrt2$ |

The first and last rows each give the product $-(S-iA)^2/2$. The middle row gives $(S+iA)^2/2$ twice. The sum is

$$\sum_{\mathbf q}V(+,\mathbf q)V(\mathbf q,-)=(S+iA)^2-(S-iA)^2=4iSA .$$

The energy denominator is $T-2T=-T$, so $iW$ becomes $i(W-4SA/T)$. Both diagonal elements also shift by $-2(S^2+A^2)/T$, which drops out of the difference. Thus $c_2=-8$ and

$$\Delta_2=2W-\frac{8SA}{T}.$$

Since $S<0$ while $A$ and $W$ are positive, the two terms add. With $T=4.712$ eV,

$$\Delta_2=1.400+\frac{8(3.1)(1.0)}{4.712}=1.400+5.263=6.66\ \text{eV}.$$

The supposed correction is nearly four times the leading term. Extending the second-order sum to all waves of a large basis changes 6.66 eV to 6.41 eV, so missing paths are not the main trouble. The expansion itself has to be examined.

**The six-wave problem solved**

The two lowest waves and the four $(011)$ waves can be treated without expanding in the potential. First find where $H$ sends $u_\sigma$:

$$\langle\mathbf q|H|u_\sigma\rangle=\frac{V(\mathbf q,+)-i\sigma V(\mathbf q,-)}{\sqrt2},\qquad V(\mathbf q,+)=V(+,\mathbf q)^* .$$

For $\mathbf q=(0,1,1)$ this is

$$\tfrac12\left[S+iA+i\sigma S+\sigma A\right]=\tfrac12(S+\sigma A)(1+i\sigma),$$

because $\sigma^2=1$. For $(0,1,-1)$ and $(0,-1,1)$ it is

$$\tfrac12[S-iA-i\sigma S+\sigma A]=\tfrac12(S+\sigma A)(1-i\sigma),$$

and for $(0,-1,-1)$ it is

$$\tfrac12[-S-iA-i\sigma S-\sigma A]=-\tfrac12(S+\sigma A)(1+i\sigma).$$

In the order just used, $u_\sigma$ therefore couples to one normalized combination,

$$w_\sigma=\frac{1}{2\sqrt2}\left(1+i\sigma,\;1-i\sigma,\;1-i\sigma,\;-1-i\sigma\right),$$

with matrix element $\sqrt2(S+\sigma A)$. The lower state $u_-$ feels $S-A$, the anion form factor, and $u_+$ feels $S+A$, that of the cation. The magnitudes are 5.80 eV and 2.97 eV.

Next let $H$ act within the four waves. Differences of type $(0,2,0)$ or $(0,0,2)$ give $\pm iW$. With $U=V_8^S$, the difference $(0,2,2)$ has phase $\pi$ and gives $-U$, while $(0,2,-2)$ has phase zero and gives $U$. Apart from the common $2T$ and the normalization, the first two components of $Hw_\sigma$ are

$$2iW(1-i\sigma)+U(1+i\sigma)=(2\sigma W+U)(1+i\sigma),$$

$$-2iW(1+i\sigma)+U(1-i\sigma)=(2\sigma W+U)(1-i\sigma).$$

The third repeats the second. The fourth is

$$-U(1+i\sigma)-2iW(1-i\sigma)=-(2\sigma W+U)(1+i\sigma).$$

So $w_\sigma$ is an eigenvector of this block, with energy $2T+U+2\sigma W$. Since $w_+$ and $w_-$ are orthogonal, $w_\sigma$ couples back to $u_\sigma$ and not to $u_{-\sigma}$. Each class has the matrix

$$\begin{pmatrix}T+\sigma W&\sqrt2(S+\sigma A)\\ \sqrt2(S+\sigma A)&2T+U+2\sigma W\end{pmatrix}.$$

Its lower root is

$$E_\sigma=\frac{3T+U+3\sigma W}{2}-\sqrt{\left(\frac{T+U+\sigma W}{2}\right)^2+2(S+\sigma A)^2}.$$

The numbers are

$$E_-=6.068-\sqrt{2.056^2+2(4.1)^2}=-0.084\ \text{eV},$$

$$E_+=8.168-\sqrt{2.756^2+2(2.1)^2}=4.116\ \text{eV},$$

and the splitting is $4.20$ eV.

**Weak and strong potentials**

For form factors small compared with $T$, expansion of the root gives $E_\sigma\simeq T+\sigma W-2(S+\sigma A)^2/T$. The difference is again $2W-8SA/T$, which confirms both coefficients.

To find how far this expansion reaches, multiply the whole potential by $\lambda$. The square root has a branch point where

$$T+\lambda(U+\sigma W)=\pm2\sqrt2\,i\,\lambda|S+\sigma A|,$$

that is, at

$$|\lambda|=\frac{T}{\sqrt{(U+\sigma W)^2+8(S+\sigma A)^2}} .$$

This is 0.41 for the lower state and 0.79 for the upper. Both are below one, so the six-wave perturbation series diverges at the actual strength $\lambda=1$. Adding third and higher orders one by one is no cure.

In the opposite limit, where the coupling dominates the root, $E_\sigma\simeq\tfrac12(3T+U+3\sigma W)-\sqrt2|S+\sigma A|$. For $S<0$ and $0<A<|S|$, the moduli differ by $|S-A|-|S+A|=2A$, and

$$\Delta_{\rm strong}=3W+2\sqrt2\,A=2.1+2.8=4.9\ \text{eV}.$$

Here $S$ has dropped out: within the six waves, the paths saturate instead of growing as $SA$. This complete saturation is a property of the truncation. In a large basis the splitting keeps rising with $|S|$, though more slowly than $SA$: at $S=-5$ and $-8$ eV, with the other form factors fixed, it is 5.2 and 6.5 eV, against 4.5 and 4.7 eV for six waves. The coefficient of $W$ has risen from 2 to 3 because each state is then half $w_\sigma$, whose antisymmetric shift is $2\sigma W$. The example belongs to neither limit, since the upper state's coupling of 2.97 eV is close to its half-separation of 2.76 eV. The limiting formulas do not bracket the answer either: 6.66 and 4.9 eV both lie above the six-wave value of 4.20 eV.

**Comparison with full diagonalization**

A basis of 254 plane waves gives $\Delta=4.23$ eV (about 0.16 Ha), and 126 waves give the same value to the digits printed. Relative to this result:

- first order gives 33 percent of the splitting;
- second order through $(011)$ gives about 160 percent;
- the six-wave formula gives 99 percent.

The last agreement is partly a cancellation. The full levels are $-1.44$ and $2.79$ eV, each about 1.3 to 1.4 eV below its six-wave value. The omitted waves lower both levels by nearly equal amounts for these parameters, and this does not carry over to others. As $S$ alone is varied, the six-wave and full splittings cross near the value used here: the six-wave result is 7 percent too high at $S=-2$ eV (3.72 against 3.48 eV) and 13 percent too low at $S=-5$ eV (4.54 against 5.22 eV). The six waves carry about 95 percent of the lower state's weight and 94 percent of the upper's.

The symmetry classes survive in the full solution. The lower state has zero density at the cation and 9.2 times the mean at the anion. The upper has zero at the anion and about 2.3 times the mean at the cation. These are pseudo-densities, without core oscillations.

With all other form factors fixed, setting $A=0$ leaves a splitting of 2.01 eV, and setting $W=0$ leaves 2.34 eV. The two sources are thus of similar size and nearly additive. (The small $V_{11}^A$ stays on in both runs; alone it gives 0.06 eV.) Additivity by itself does not favour either limit, since the second-order formula is also a sum, but that formula would make the parts very unequal, 1.4 and 5.3 eV. The strong-coupling form gives 2.1 and 2.8 eV. The response to $A$ tells the same story: raising it by 0.1 eV adds 0.21 eV, whereas the second-order formula predicts $0.8|S|/T$ eV, or 0.53 eV, and the strong-coupling limit 0.28 eV.

**The model and real GaAs**

The lattice constant and form factors are of the usual size for GaAs, but 4.23 eV is a property of this local model, not a measured splitting. An error of 0.1 eV in $W$ moves it by about 0.27 eV, so the second decimal has no material significance. Locality is a further assumption, and the size of the error it causes is not determined here. A trial repulsive $s$ well on the anion, 1 eV high and 0.11 nm in radius, lowers the splitting by 0.57 eV when the form factors are not refitted. It raises the lower state and leaves the upper one alone: the upper state changes sign under the quarter turn with reflection about the anion, so it has no $s$ part there. A repulsive $d$ term of 8 eV and the same radius adds 0.05 eV, while an attractive one of that size lowers the splitting by 0.07 eV. These wells measure sensitivity; their strengths are not fitted to GaAs.

Spin-orbit coupling, taken equal on both atoms and scaled to a rough 0.34 eV splitting at $\Gamma$, lowers the result by 1.6 meV in the small basis used for this estimate. That number is not converged: the simple coupling used here does not decay at large wave vectors, and the shift grows to about 3 and then 5 meV in larger bases. It also depends on how the coupling is divided between the atoms, so it is not a prediction for GaAs. Each level is a single orbital that can be chosen real, so its mean orbital angular momentum vanishes and there is no first-order shift. A rough room-temperature Debye–Waller factor lowers the splitting by 0.05 eV relative to rigid atoms. That is one part of the electron–phonon effect, and form factors fitted at room temperature already contain some of it. A lattice expansion of 0.2 percent, at fixed form factors, adds about 2.5 meV. This is only the kinetic part. Form factors also change on expansion: scaling them with the inverse cell volume alone turns the change into about $-27$ meV, and the shift of the reciprocal vectors at which they are sampled matters as well. Neither the size nor the sign of the real expansion effect is settled here. None of these changes should be summed into a corrected value for GaAs.

## Values computed for the example and the checks

```
lattice constant a              0.565 nm
form factors |G|^2= 3: sym, anti  -3.10   1.00 eV
form factors |G|^2= 4: sym, anti   0.00   0.70 eV
form factors |G|^2= 8: sym, anti   0.10   0.00 eV
form factors |G|^2=11: sym, anti   0.80   0.10 eV
kinetic unit T                  4.712 eV
first-order splitting           1.400 eV
added by (011) paths            5.263 eV
second order via (011)          6.663 eV
added by paths via all waves    5.007 eV
second order via all waves      6.407 eV
coupling of lower state, anion  5.798 eV
coupling of upper state, cation 2.970 eV
series radius, lower state      0.406 (full strength = 1)
series radius, upper state      0.786 (full strength = 1)
six-wave lower level            -0.084 eV
six-wave upper level            4.116 eV
six-wave splitting              4.200 eV
full lower level                -1.441 eV
full upper level                2.790 eV
full splitting, 254 waves       4.231 eV
full splitting, 126 waves       4.231 eV
full splitting in Hartree       0.1555 Ha
first order / full              0.331
second order via (011) / full   1.575
six waves / full                0.993
lower: weight on (100), (011)   0.610 0.340
lower: density at cation, anion 0.000 9.186 (mean = 1)
upper: weight on (100), (011)   0.816 0.125
upper: density at cation, anion 2.250 0.000 (mean = 1)
full splitting with V3A = 0     2.008 eV
full splitting with V4A = 0     2.342 eV
change for V3S + 0.1 eV       -0.061 eV
change for V3A + 0.1 eV       +0.210 eV
change for V4A + 0.1 eV       +0.265 eV
mean square displacement, rough 8.0e-05 nm^2
change by Debye-Waller factor   -0.046 eV
change by 0.2 % expansion       +0.0025 eV
Gamma spin-orbit splitting used 0.34 eV
change by spin-orbit coupling   -0.00162 eV
trial well radius               0.11 nm
change by +1.0 eV anion s well  -0.573 eV
change by +8.0 eV anion d well  +0.049 eV
```
